# Does relaxing a perfect supercell rule out a self-trapped electron?: test program

```python
"""
Result under test: relaxing a perfect periodic cell can leave the electron
spread out even when a lower-energy polaron exists.
Model: one electron, hopping t, site energy -g*x_i, elastic energy K*x_i^2/2;
Ep = g^2/(2K). Classical lattice, electron always in its ground state.
Stiffness of the uniform state for a wave q along one axis of an N-site cell:
    kappa_q = K * (1 - 2*Ep / (N*t*(1 - cos q))),   q != 0.
x: displacement (nm), n: electron density per site, energies in eV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.special import erfc

rng = np.random.default_rng(7)
eV = const.e

# Rough typical inputs for electron polarons in transition-metal oxides
EP = 0.50             # eV
PHONON = 0.07         # eV
MASS_U = 16.0         # atomic mass units
SPACING = 0.40        # nm
N = 12
T_RING = 0.15         # eV
L = 5
T_CUBE = 0.05         # eV
F_TOL = 0.10          # eV/nm, ordinary stopping tolerance
TIGHT = 1e-6          # eV/nm
RATTLE = 0.001        # nm, rms
TEMPERATURE = 358.0   # K

omega = PHONON * eV / const.hbar
K = MASS_U * const.atomic_mass * omega**2 / eV * 1e-18   # eV/nm^2


def coupling(ep):
    return np.sqrt(2 * K * ep)


def hopping(shape, t):
    size = int(np.prod(shape))
    index = np.arange(size).reshape(shape)
    matrix = np.zeros((size, size))
    for axis in range(len(shape)):
        a, b = index.ravel(), np.roll(index, 1, axis).ravel()
        matrix[a, b] -= t
        matrix[b, a] -= t
    return matrix


def ground(T, x, ep=EP):
    w, v = eigh(T - np.diag(coupling(ep) * x), subset_by_index=[0, 0])
    return w[0] + 0.5 * K * x @ x, v[:, 0]**2


def force(T, x, ep=EP):
    return coupling(ep) * ground(T, x, ep)[1] - K * x


def relax(T, x, ep=EP, tol=TIGHT, repeat=None):
    """Alternate minimisation; 'repeat' removes roundoff from a half-cell symmetry."""
    previous = np.inf
    for step in range(20000):
        energy, n = ground(T, x, ep)
        if repeat is not None:
            folded = 0.5 * (n + np.roll(n, repeat))
            assert np.max(abs(folded - n)) < 1e-10
            n = folded
        assert energy <= previous + 1e-10
        previous = energy
        residual = coupling(ep) * n - K * x
        if np.max(abs(residual)) < tol:
            return x, energy, n, step
        x = coupling(ep) * n / K
    raise RuntimeError("relaxation did not converge")


def stiffness(size, t, q, ep=EP):
    return K * (1 - 2 * ep / (size * t * (1 - np.cos(q))))


def hessian(T, x, h=1e-6):
    columns = []
    for i in range(len(x)):
        d = np.zeros(len(x))
        d[i] = h
        columns.append(-(force(T, x + d) - force(T, x - d)) / (2 * h))
    H = np.array(columns)
    return 0.5 * (H + H.T)


def seed(size, amount):
    x = np.full(size, coupling(EP) / (K * size))
    x[0] += amount
    return x


def path_rise(T, xa, xb):
    start = ground(T, xa)[0]
    return max(ground(T, xa + s * (xb - xa))[0] - start
               for s in np.linspace(0, 1, 101))


g = coupling(EP)
x_full = g / K
ring = hopping((N,), T_RING)

# Force against a finite difference of the total energy
x_test = 0.01 * rng.normal(size=N)
numeric = []
for i in range(N):
    d = np.zeros(N)
    d[i] = 1e-5
    numeric.append(-(ground(ring, x_test + d)[0] - ground(ring, x_test - d)[0]) / 2e-5)
assert np.allclose(numeric, force(ring, x_test), atol=1e-3)

# Perfect starts: undistorted and uniformly expanded
x_uni, e_uni, n_uni, steps_uni = relax(ring, np.zeros(N))
for start in (0.01, -0.02):
    assert abs(relax(ring, np.full(N, start))[1] - e_uni) < 1e-10
assert np.ptp(x_uni) < 1e-10
assert abs(e_uni - (-2 * T_RING - EP / N)) < 1e-10

# Complete stiffness spectrum of the uniform state
q_all = 2 * np.pi * np.arange(1, N) / N
formula = np.sort(np.append(stiffness(N, T_RING, q_all), K))
assert np.allclose(np.linalg.eigvalsh(hessian(ring, x_uni)), formula, atol=1e-4 * K)
q1 = 2 * np.pi / N
kappa1 = stiffness(N, T_RING, q1)
assert kappa1 < 0

# Self-trapped state, and random small rattles that must find it
x_pol, e_pol, n_pol, _ = relax(ring, seed(N, x_full))
modes_pol = np.linalg.eigvalsh(hessian(ring, x_pol))
assert modes_pol[0] > 0 and e_pol < e_uni - 0.05
trials = 20
found = sum(abs(relax(ring, x_uni + RATTLE * rng.normal(size=N))[1] - e_pol) < 1e-7
            for _ in range(trials))
assert found == trials
rise_ring = path_rise(ring, x_uni, x_pol)
assert rise_ring < 1e-9

# A start that repeats after half the ring keeps that repetition
x_half = x_uni.copy()
x_half[[0, N // 2]] += 0.5 * x_full
_, e_half, n_half, _ = relax(ring, x_half, repeat=N // 2)
assert e_pol < e_half - 1e-3 and e_half < e_uni - 1e-6

# A distortion below the force tolerance is reported as converged
a_min = F_TOL / abs(kappa1)
wave = np.cos(q1 * np.arange(N))
_, e_below, _, steps_below = relax(ring, x_uni + 0.5 * a_min * wave, tol=F_TOL)
_, e_above, _, steps_above = relax(ring, x_uni + 2.0 * a_min * wave, tol=F_TOL)
assert steps_below == 0 and abs(e_below - e_uni) < 1e-5
assert steps_above > 0 and abs(e_above - e_pol) < 1e-4

# Below the critical coupling every tested start returns to the uniform state
ep_crit = N * T_RING * (1 - np.cos(q1)) / 2
EP_WEAK = 0.10
e_weak = -2 * T_RING - EP_WEAK / N
assert EP_WEAK < ep_crit
for x0 in (seed(N, x_full), RATTLE * rng.normal(size=N)):
    assert abs(relax(ring, x0, ep=EP_WEAK)[1] - e_weak) < 1e-8

# Strong-coupling energy: the remainder must be of fourth order in t
for t in (0.02, 0.05, T_RING):
    e_t = relax(hopping((N,), t), seed(N, x_full))[1]
    assert abs(e_t - (-EP - t**2 / EP)) < t**4 / EP**3
e_strong = -EP - T_RING**2 / EP


# Joint minimisation over wave function and lattice, with self-repulsion S
def joint_minimum(S):
    def functional(z):
        psi, y = z[:N], z[N:]
        norm = psi @ psi
        n = psi**2 / norm
        return (psi @ ring @ psi / norm - 2 * EP * y @ n + EP * y @ y
                + 0.5 * S * n @ n)
    z0 = 0.05 + 0.01 * rng.random(2 * N)
    z0[0] = z0[N] = 1.0
    return minimize(functional, z0, method="BFGS").fun


assert abs(joint_minimum(0.0) - e_pol) < 1e-6
assert abs(joint_minimum(0.4) - relax(ring, seed(N, x_full), ep=EP - 0.2)[1]) < 1e-6
s_crit = 2 * (EP - ep_crit)
gain = {}
for factor in (0.9, 1.1):
    S = factor * s_crit
    gain[factor] = -2 * T_RING - (EP - S / 2) / N - joint_minimum(S)
assert gain[0.9] > 1e-5 and abs(gain[1.1]) < 1e-6

# Ring-size convergence
ring_table = []
for size in (6, 12, 24, 48):
    T = hopping((size,), T_RING)
    ring_table.append((size, relax(T, np.zeros(size))[1],
                       relax(T, seed(size, x_full))[1],
                       stiffness(size, T_RING, 2 * np.pi / size) / K))
assert abs(ring_table[1][2] - ring_table[3][2]) < 1e-4

# Cubic cells: locally stable uniform state beside a lower polaron
cube_table = []
for side in (4, 5, 6):
    size = side**3
    T = hopping((side,) * 3, T_CUBE)
    xu, eu, _, _ = relax(T, np.zeros(size))
    assert abs(eu - (-6 * T_CUBE - EP / size)) < 1e-9
    u = np.cos(2 * np.pi * np.indices((side,) * 3)[0].ravel() / side)
    h = 1e-6
    k_num = -u @ (force(T, xu + h * u) - force(T, xu - h * u)) / (2 * h * (u @ u))
    k_formula = stiffness(size, T_CUBE, 2 * np.pi / side)
    assert abs(k_num - k_formula) < 1e-4 * K and k_formula > 0
    xp, ep_cube, _, _ = relax(T, seed(size, x_full))
    assert ep_cube < eu - 0.05
    cube_table.append((side, eu, ep_cube, k_formula / K))
    if side == L:
        cube, xu_cube, eu_cube, xp_cube, epol_cube = T, xu, eu, xp, ep_cube
assert abs(cube_table[1][2] - cube_table[2][2]) < 1e-4
cube_trials = 5
returned = sum(abs(relax(cube, xu_cube + RATTLE * rng.normal(size=L**3))[1]
                   - eu_cube) < 1e-7 for _ in range(cube_trials))
assert returned == cube_trials
rise_cube = path_rise(cube, xu_cube, xp_cube)
assert rise_cube > 1e-3


def seed_traps(fraction):
    e = relax(cube, seed(L**3, fraction * x_full))[1]
    return e < 0.5 * (eu_cube + epol_cube)


low, high = 0.02, 0.90
assert not seed_traps(low) and seed_traps(high)
for _ in range(9):
    middle = 0.5 * (low + high)
    if seed_traps(middle):
        high = middle
    else:
        low = middle
seed_min = high * x_full

# Sizes of neglected effects
zero_point = 0.5 * PHONON * (np.sum(np.sqrt(modes_pol / K)) - N)
levels = np.linalg.eigvalsh(ring - np.diag(g * x_pol))
gap_pol = levels[1] - levels[0]
gap_uni = 2 * T_RING * (1 - np.cos(q1))
shift = x_pol - np.roll(x_pol, 1)
b = K / PHONON
overlap = np.exp(-b * np.sum(shift**2) / 4)
grid = np.linspace(-0.12, 0.12, 8001)
product = 1.0
for d in shift:
    left, right = np.exp(-b * grid**2 / 2), np.exp(-b * (grid - d)**2 / 2)
    product *= np.sum(left * right) / np.sum(left**2)
assert abs(product / overlap - 1) < 1e-6
kT = const.k * TEMPERATURE / eV
rms = np.sqrt(PHONON / (2 * K) / np.tanh(PHONON / (2 * kT)))
MORSE = 15.0                    # 1/nm, rough bond anharmonicity
bond_change = x_pol[0] / np.sqrt(6)   # breathing mode shared by six bonds
anharmonic = MORSE * bond_change * 0.5 * K * x_pol @ x_pol
EPS_FAST, EPS_STATIC = 5.0, 25.0      # rough dielectric constants
coulomb = eV / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
long_range = coulomb / (2 * SPACING) * (1 / EPS_FAST - 1 / EPS_STATIC)


def image_constant(eta):
    total = -2 * eta / np.sqrt(np.pi) - np.pi / eta**2
    for m in itertools.product(range(-5, 6), repeat=3):
        r2 = sum(i * i for i in m)
        if r2:
            r = np.sqrt(r2)
            total += erfc(eta * r) / r
            total += np.exp(-np.pi**2 * r2 / eta**2) / (np.pi * r2)
    return -total


madelung = image_constant(2.0)
assert abs(madelung - image_constant(2.4)) < 1e-8
image = madelung * coulomb / (2 * EPS_STATIC * L * SPACING)

print(f"Inputs: Ep = {EP:.2f} eV, phonon = {PHONON:.3f} eV, mass = {MASS_U:.0f} u")
print(f"Ring: N = {N}, t = {T_RING:.2f} eV; cube: L = {L}, t = {T_CUBE:.2f} eV")
print(f"Site spacing = {SPACING:.2f} nm; force tolerance = {F_TOL:.2f} eV/nm")
print(f"Spring constant K = {K:.1f} eV/nm^2; coupling g = {g:.2f} eV/nm")
print(f"Full one-site displacement g/K = {x_full:.5f} nm")
print("RING")
print(f"Perfect start: energy = {e_uni:.5f} eV, steps = {steps_uni}")
print(f"Uniform displacement = {x_uni[0]:.6f} nm")
print(f"Polaron energy = {e_pol:.5f} eV; strong-coupling value = {e_strong:.5f} eV")
print(f"Energy below uniform ring = {e_uni - e_pol:.5f} eV")
print(f"Energy below free band edge -2t = {-2 * T_RING - e_pol:.5f} eV")
print(f"Polaron density: centre = {n_pol[0]:.4f}, neighbour = {n_pol[1]:.4f}")
print(f"Polaron centre displacement = {x_pol[0]:.5f} nm")
for m in (1, 2, 3, 6):
    print(f"kappa/K for wave number {m}: {stiffness(N, T_RING, m * q1) / K:.4f}")
print(f"Lowest kappa/K at the polaron = {modes_pol[0] / K:.4f}")
print(f"Random rattles, rms {RATTLE:.3f} nm, reaching polaron: {found} of {trials}")
print(f"Half-period start: energy = {e_half:.5f} eV, peak density = {n_half[0]:.4f}")
print(f"Smallest cosine amplitude seen by tolerance = {a_min:.3e} nm")
print(f"Half that amplitude: energy = {e_below:.5f} eV, steps = {steps_below}")
print(f"Twice that amplitude: energy = {e_above:.5f} eV, steps = {steps_above}")
print(f"Critical Ep = {ep_crit:.5f} eV; at Ep = {EP_WEAK:.2f} eV all starts uniform")
print(f"Largest rise on straight path to polaron = {rise_ring:.5f} eV")
print(f"Self-repulsion S removing instability = {s_crit:.4f} eV")
print(f"Energy gain at 0.9 S = {gain[0.9]:.5f} eV; at 1.1 S = {abs(gain[1.1]):.5f} eV")
for size, eu, ep_size, ratio in ring_table:
    print(f"N={size}: uniform {eu:.5f} eV, polaron {ep_size:.5f} eV, kappa1/K {ratio:.3f}")
print(f"Polaron energy shift N=12 to 48 = {ring_table[3][2] - ring_table[1][2]:.2e} eV")
print("CUBE")
for side, eu, ep_size, ratio in cube_table:
    print(f"L={side}: uniform {eu:.5f} eV, polaron {ep_size:.5f} eV, kappa1/K {ratio:.3f}")
print(f"Polaron energy shift L=5 to 6 = {cube_table[2][2] - cube_table[1][2]:.2e} eV")
print(f"Energy below uniform cube, L=5 = {eu_cube - epol_cube:.5f} eV")
print(f"Rattles, rms {RATTLE:.3f} nm, back to uniform: {returned} of {cube_trials}")
print(f"Smallest trapping one-site seed = {seed_min:.5f} nm ({high:.3f} of g/K)")
print(f"Barrier upper bound on straight path = {rise_cube:.5f} eV")
print("NEGLECTED EFFECTS")
print(f"Zero-point shift at ring polaron = {zero_point:.5f} eV")
print(f"Electronic gap: polaron = {gap_pol:.4f} eV, uniform ring = {gap_uni:.4f} eV")
print(f"Neighbour lattice overlap = {overlap:.3e}; times t = {overlap * T_RING:.3e} eV")
print(f"At {TEMPERATURE:.0f} K: kT = {kT:.4f} eV, rms displacement = {rms:.5f} nm")
print(f"First-order anharmonic lowering, rough ({MORSE:.0f} /nm) = {anharmonic:.3f} eV")
print(f"Dielectric constants, rough: fast {EPS_FAST:.0f}, static {EPS_STATIC:.0f}")
print(f"Long-range polarisation beyond one spacing = {long_range:.3f} eV")
print(f"Image constant = {madelung:.4f}; image energy (static screening), L=5 = {image:.4f} eV")
print("verified")
```

It prints:

```
Inputs: Ep = 0.50 eV, phonon = 0.070 eV, mass = 16 u
Ring: N = 12, t = 0.15 eV; cube: L = 5, t = 0.05 eV
Site spacing = 0.40 nm; force tolerance = 0.10 eV/nm
Spring constant K = 1875.5 eV/nm^2; coupling g = 43.31 eV/nm
Full one-site displacement g/K = 0.02309 nm
RING
Perfect start: energy = -0.34167 eV, steps = 1
Uniform displacement = 0.001924 nm
Polaron energy = -0.54553 eV; strong-coupling value = -0.54500 eV
Energy below uniform ring = 0.20386 eV
Energy below free band edge -2t = 0.24553 eV
Polaron density: centre = 0.9516, neighbour = 0.0236
Polaron centre displacement = 0.02197 nm
kappa/K for wave number 1: -3.1467
kappa/K for wave number 2: -0.1111
kappa/K for wave number 3: 0.4444
kappa/K for wave number 6: 0.7222
Lowest kappa/K at the polaron = 0.8593
Random rattles, rms 0.001 nm, reaching polaron: 20 of 20
Half-period start: energy = -0.34656 eV, peak density = 0.3491
Smallest cosine amplitude seen by tolerance = 1.694e-05 nm
Half that amplitude: energy = -0.34167 eV, steps = 0
Twice that amplitude: energy = -0.54553 eV, steps = 9
Critical Ep = 0.12058 eV; at Ep = 0.10 eV all starts uniform
Largest rise on straight path to polaron = 0.00000 eV
Self-repulsion S removing instability = 0.7588 eV
Energy gain at 0.9 S = 0.00182 eV; at 1.1 S = 0.00000 eV
N=6: uniform -0.38333 eV, polaron -0.54556 eV, kappa1/K -1.222
N=12: uniform -0.34167 eV, polaron -0.54553 eV, kappa1/K -3.147
N=24: uniform -0.32083 eV, polaron -0.54553 eV, kappa1/K -7.152
N=48: uniform -0.31042 eV, polaron -0.54553 eV, kappa1/K -15.235
Polaron energy shift N=12 to 48 = 3.32e-10 eV
CUBE
L=4: uniform -0.30781 eV, polaron -0.51530 eV, kappa1/K 0.688
L=5: uniform -0.30400 eV, polaron -0.51526 eV, kappa1/K 0.768
L=6: uniform -0.30231 eV, polaron -0.51526 eV, kappa1/K 0.815
Polaron energy shift L=5 to 6 = 2.16e-06 eV
Energy below uniform cube, L=5 = 0.21126 eV
Rattles, rms 0.001 nm, back to uniform: 5 of 5
Smallest trapping one-site seed = 0.00487 nm (0.211 of g/K)
Barrier upper bound on straight path = 0.01376 eV
NEGLECTED EFFECTS
Zero-point shift at ring polaron = -0.00349 eV
Electronic gap: polaron = 0.7099 eV, uniform ring = 0.0402 eV
Neighbour lattice overlap = 2.122e-03; times t = 3.183e-04 eV
At 358 K: kT = 0.0309 eV, rms displacement = 0.00479 nm
First-order anharmonic lowering, rough (15 /nm) = 0.061 eV
Dielectric constants, rough: fast 5, static 25
Long-range polarisation beyond one spacing = 0.288 eV
Image constant = 2.8373; image energy (static screening), L=5 = 0.0409 eV
verified
```
